Dear colleague,

When a bond forms, the change of the one-electron density matrix splits into pairs of orbitals, and in each pair one orbital gains the population that the other loses. The same pairs split the deformation density and the orbital interaction energy into additive channels. I derive these statements for you from four premises and then evaluate them for the σ channel and the two π channels of a model nitrogen molecule.

## Premises and definitions

1. **One-electron space.** The nuclei are fixed at the geometry of the molecule. Orbitals are real combinations of $n$ real orthonormal basis functions $f_i(\mathbf r)$. An orbital is thus a column $\psi$ of $n$ numbers, with values $\psi(\mathbf r)=\sum_i\psi_i f_i(\mathbf r)$ in space, and an operator is a real $n\times n$ matrix. Densities count electrons and carry no charge sign.
2. **Two determinants.** The initial and the final state are each a single Slater determinant whose orbitals have spin $\tau=\alpha$ or $\beta$. For a given spin, both states have the same number $N$ of occupied orbitals. A formula without a spin label refers to one spin.
3. **Reference state.** The initial state, called the promolecule, is the normalised antisymmetrised product of the occupied orbitals of the separate fragments, placed at the molecular geometry. These orbitals are linearly independent.
4. **Energy.** Both states are assigned their energy by the same function $E(P^\alpha,P^\beta)$ of the two density matrices. This function is continuously differentiable along the straight line that joins the two states.

Collect the occupied fragment orbitals as the columns of an $n\times N$ matrix $C$. Orbitals of different fragments may overlap, but their linear independence makes $C^{\mathsf T}C$ positive definite, so that $A=C(C^{\mathsf T}C)^{-1/2}$ exists and has orthonormal columns. Mixing the occupied orbitals by an invertible matrix multiplies a determinant by a constant, so $A$ describes the same normalised state as $C$. Let $B$ hold the orthonormal occupied orbitals of the final state. The two density matrices are

$$P_0=AA^{\mathsf T},\qquad P=BB^{\mathsf T}.\tag{1}$$

Because $A^{\mathsf T}A$ and $B^{\mathsf T}B$ are unit matrices, $P_0$ and $P$ are symmetric, equal to their own squares and of trace $N$. They are the orthogonal projectors of rank $N$ on the two occupied spaces.

The **natural orbitals for chemical valence** (NOCV) are the orthonormal eigenvectors of $\Delta P=P-P_0$. The deformation density of one spin and the orbital interaction energy are defined by

$$\Delta\rho(\mathbf r)=\sum_{i,j}\Delta P_{ij}\,f_i(\mathbf r)f_j(\mathbf r),\qquad \Delta E_{\rm orb}=E(P^\alpha,P^\beta)-E(P_0^\alpha,P_0^\beta).\tag{2}$$

Both are measured from the antisymmetrised promolecule, so the changes caused by antisymmetrising the fragments are contained in the reference.

## Step 1. The principal angles

Replacing $A$ by $AU$ and $B$ by $BV$, with orthogonal $N\times N$ matrices $U$ and $V$, leaves both projectors in (1) unchanged. I use this freedom to simplify the overlap matrix $A^{\mathsf T}B$. By the singular value decomposition, $U$ and $V$ can be chosen so that $U^{\mathsf T}A^{\mathsf T}BV$ is diagonal with non-negative entries.

Call the columns of $AU$ and $BV$ $a_k$ and $b_k$. Each diagonal entry is the scalar product of two unit vectors, so by the Cauchy–Schwarz inequality it is at most 1 and can be written as a cosine:

$$a_j^{\mathsf T}a_k=b_j^{\mathsf T}b_k=\delta_{jk},\qquad a_j^{\mathsf T}b_k=\delta_{jk}\cos\theta_k,\qquad 0\le\theta_k\le\frac{\pi}{2}.\tag{3}$$

The $\theta_k$ are the **principal angles** between the two occupied spaces. Singular values do not change under orthogonal transformations, so the angles are independent of the occupied orbitals with which you start. Equation (3) assigns to each initial orbital $a_k$ one final orbital $b_k$ and makes it orthogonal to all the other final orbitals.

## Step 2. Separation into planes

If $\theta_k=0$, the squared length of $b_k-a_k$, which is $2-2\cos\theta_k$, vanishes. The orbital is then common to both states and cancels from $\Delta P$. Number the remaining angles $k=1,\dots,r$, and for each of them define

$$w_k=\frac{b_k-\cos\theta_k\,a_k}{\sin\theta_k},\qquad\text{so that}\qquad b_k=\cos\theta_k\,a_k+\sin\theta_k\,w_k.\tag{4}$$

From (3), for every occupied $a_j$ and for $j,k\le r$ respectively,

$$a_j^{\mathsf T}w_k=\frac{\delta_{jk}(\cos\theta_k-\cos\theta_k)}{\sin\theta_k}=0,\qquad w_j^{\mathsf T}w_k=\delta_{jk}\,\frac{1-2\cos^2\theta_k+\cos^2\theta_k}{\sin^2\theta_k}=\delta_{jk}.$$

The $w_k$ are therefore orthonormal orbitals that are empty in the promolecule. The empty space has dimension $n-N$, which gives the bound $r\le\min(N,\,n-N)$.

The planes spanned by $a_k$ and $w_k$ are mutually orthogonal, and (4) says that bond formation turns $a_k$ through the angle $\theta_k$ within its own plane. Writing each projector as a sum over its orbitals gives

$$\Delta P=\sum_{k=1}^{r}\Delta P_k,\qquad \Delta P_k=b_kb_k^{\mathsf T}-a_ka_k^{\mathsf T}.\tag{5}$$

The term $\Delta P_k$ maps plane $k$ into itself and annihilates every vector orthogonal to it. I call this term **channel** $k$. The $n$-dimensional eigenvalue problem has become $r$ problems of dimension two.

## Step 3. The pairing theorem

In the basis $(a_k,w_k)$ the orbital $a_k$ is the column $(1,0)$ and $b_k$ is the column $(\cos\theta_k,\sin\theta_k)$. Hence

$$\Delta P_k=\begin{pmatrix}\cos^2\theta_k-1&\sin\theta_k\cos\theta_k\\ \sin\theta_k\cos\theta_k&\sin^2\theta_k\end{pmatrix}=\sin\theta_k\begin{pmatrix}-\sin\theta_k&\cos\theta_k\\ \cos\theta_k&\sin\theta_k\end{pmatrix}.\tag{6}$$

This matrix has trace zero and determinant $-\sin^2\theta_k$, so its eigenvalues are $+\sin\theta_k$ and $-\sin\theta_k$.

To find the eigenvectors, put $\varphi_k=\pi/4+\theta_k/2$. Then $\cos2\varphi_k=-\sin\theta_k$ and $\sin2\varphi_k=\cos\theta_k$, and the last matrix in (6) is the reflection in the line that makes the angle $\varphi_k$ with $a_k$. A reflection keeps the direction of that line and reverses the perpendicular direction. The eigenvectors for the positive and the negative eigenvalue are therefore

$$\psi_k=\cos\varphi_k\,a_k+\sin\varphi_k\,w_k,\qquad \psi_{-k}=\sin\varphi_k\,a_k-\cos\varphi_k\,w_k.\tag{7}$$

From here on the subscript of $\psi$ labels the orbital. Inserting the spectral form of each block into (5) gives the **pairing theorem**:

$$\boxed{\;\Delta P\,\psi_{\pm k}=\pm\nu_k\,\psi_{\pm k},\qquad \nu_k=\sin\theta_k,\qquad \Delta P=\sum_{k=1}^{r}\nu_k\left(\psi_k\psi_k^{\mathsf T}-\psi_{-k}\psi_{-k}^{\mathsf T}\right).\;}\tag{8}$$

The other $n-2r$ eigenvalues belong to vectors orthogonal to all the planes and are zero. The nonzero eigenvalues come in pairs of opposite sign, with $0<\nu_k\le1$. The equal ranks of premise 2 are necessary for this, since a paired spectrum sums to zero, while the trace of $\Delta P$ is the difference of the two ranks.

## Step 4. The deformation density

Substituting (8) into the first definition in (2) gives

$$\boxed{\;\Delta\rho(\mathbf r)=\sum_{k=1}^{r}\Delta\rho_k(\mathbf r),\qquad \Delta\rho_k(\mathbf r)=\nu_k\left[\psi_k(\mathbf r)^2-\psi_{-k}(\mathbf r)^2\right].\;}\tag{9}$$

Both orbitals are normalised, so each $\Delta\rho_k$ integrates to zero: every channel conserves the number of electrons by itself.

The meaning of $\nu_k$ follows from the populations of $\psi_k$ before and after bond formation. By (4) and (7),

$$\psi_k^{\mathsf T}P_0\psi_k=\cos^2\varphi_k=\frac{1-\nu_k}{2},\qquad \psi_k^{\mathsf T}P\psi_k=\cos^2(\varphi_k-\theta_k)=\frac{1+\nu_k}{2}.$$

The plane holds one electron in either state, so for $\psi_{-k}$ the two values are interchanged. Thus $\nu_k$ is the population that passes from $\psi_{-k}$ to $\psi_k$.

If you integrate $\Delta\rho_k$ over the regions where it is positive, you obtain half the integral of its absolute value, because its total integral vanishes. The triangle inequality then gives

$$\frac12\int|\Delta\rho_k|\,d^3r\le\frac{\nu_k}{2}\int\left(\psi_k^2+\psi_{-k}^2\right)d^3r=\nu_k.$$

The eigenvalue is therefore an upper bound on the number of electrons that the channel displaces in space. The displaced number is smaller than $\nu_k$ whenever the two orbitals are both nonzero over some volume.

## Step 5. Partners of degenerate orbitals

When several channels share one value of $\nu$, diagonalising $\Delta P$ leaves open which orbital of eigenvalue $-\nu$ goes with a given orbital of eigenvalue $+\nu$. To fix the partner, define $Q=P+P_0-1$. Multiplying out with $P^2=P$ and $P_0^2=P_0$ gives

$$\Delta P\,Q=PP_0-P_0P=-Q\,\Delta P,\qquad Q^2+\Delta P^2=1.$$

If $\psi$ is a normalised eigenvector with eigenvalue $\nu$, the first identity shows that $\Delta P\,Q\psi=-\nu\,Q\psi$, and the second that $Q\psi$ has the squared length $1-\nu^2$. For $0<\nu_k<1$ the normalised partner is therefore

$$\psi_{-k}=\frac{Q\,\psi_k}{\sqrt{1-\nu_k^2}}.\tag{10}$$

This agrees with (7), since in plane $k$ the matrix $Q$ is $\cos\theta_k$ times the reflection that exchanges $a_k$ and $b_k$, and that reflection carries $\psi_k$ into $\psi_{-k}$.

Any orthonormal basis of the eigenspace of $+\nu$ thus yields an orthonormal set of partners. The individual channels of a degenerate set depend on that basis. Their sum does not, because it equals $\nu$ times the difference of the projectors on the eigenspaces of $+\nu$ and $-\nu$.

## Step 6. The orbital interaction energy

Define the symmetric Fock matrices $F^\tau$ as the derivatives of the energy,

$$dE=\sum_\tau\operatorname{tr}\left(F^\tau\,dP^\tau\right).$$

Join the two states by the line $P^\tau(\lambda)=P_0^\tau+\lambda\,\Delta P^\tau$ with $0\le\lambda\le1$, and write $F^\tau(\lambda)$ for the Fock matrix on it. The chain rule gives $dE/d\lambda=\sum_\tau\operatorname{tr}[F^\tau(\lambda)\,\Delta P^\tau]$. By premise 4 this derivative is continuous and can be integrated from 0 to 1. Since $\Delta P^\tau$ does not depend on $\lambda$,

$$\Delta E_{\rm orb}=\sum_\tau\operatorname{tr}\left(F^\tau_{\rm TS}\,\Delta P^\tau\right),\qquad F^\tau_{\rm TS}=\int_0^1F^\tau(\lambda)\,d\lambda.\tag{11}$$

I call this average the transition-state Fock matrix. Now insert (8) for each spin and use $\operatorname{tr}(F\psi\psi^{\mathsf T})=\psi^{\mathsf T}F\psi$. With the notation $F_{\rm TS}(k,l)=\psi_k^{\mathsf T}F_{\rm TS}\psi_l$ the result is

$$\boxed{\;\Delta E_{\rm orb}=\sum_\tau\sum_k\Delta E_k^\tau,\qquad \Delta E_k^\tau=\nu_k^\tau\left[F^\tau_{\rm TS}(k,k)-F^\tau_{\rm TS}(-k,-k)\right].\;}\tag{12}$$

Each channel contributes the transferred population times the difference between the mean orbital energies of the receiving and the donating orbital. Off-diagonal elements of $F_{\rm TS}$ drop out because $\Delta P$ is diagonal in the NOCV basis. Taking the same trace with the form (5) of the channel gives an equivalent expression,

$$\Delta E_k=\operatorname{tr}\left(F_{\rm TS}\,\Delta P_k\right)=b_k^{\mathsf T}F_{\rm TS}\,b_k-a_k^{\mathsf T}F_{\rm TS}\,a_k.\tag{13}$$

Suppose now that $E$ is a polynomial of at most second degree in the density matrices. The Hartree–Fock energy is of this kind, since its one-electron part is linear and its Coulomb and exchange parts are quadratic. Then $F^\tau(\lambda)$ is linear in $\lambda$, and its average equals its midpoint value:

$$F^\tau_{\rm TS}=F^\tau\!\left(\tfrac12\right)=\tfrac12\left[F^\tau(0)+F^\tau(1)\right].\tag{14}$$

For other energy functions (12) holds with the integral in (11). A term $\kappa\lambda^3$ in the energy along the line, for example, contributes $\kappa$ to $\Delta E_{\rm orb}$, whereas its derivative at the midpoint is $3\kappa/4$.

Equations (8) and (9) rest on premises 1 to 3, equation (12) on all four, and (14) on the quadratic energy in addition. I have assumed neither small angles nor a stationary final state. If both states are closed shells, the two spins have the same $\Delta P$. The spin-summed matrix then has the eigenvalues $\pm2\sin\theta_k$, and (9) gives the total for both spins with $2\sin\theta_k$ in place of $\nu_k$. If in addition $E$ is symmetric in the two spins, then $F^\alpha_{\rm TS}=F^\beta_{\rm TS}$, because $P^\alpha(\lambda)=P^\beta(\lambda)$ along the whole line. The same replacement in (12) then gives the total energy change with no further spin sum.

## Numerical illustration: a model of N₂

Take two atoms, L and R, each with five valence electrons and four orbitals $s,z,x,y$ that stand for 2s and 2p. The two $z$ orbitals point at each other along the bond, and the $x$ and $y$ orbitals of one atom are parallel to those of the other. I assume that all eight orbitals are orthonormal, so $n=8$ and $N=5$ for each spin.

The one-electron matrix $h$ has the diagonal elements 0 for the p orbitals and $-\delta$ for the s orbitals. Its elements between the atoms are $-t_s$ for $s$ with $s$, $-t_z$ for $z$ with $z$, $-t_{sz}$ for $s$ with $z$, and $-t_\pi$ for $x$ with $x$ and for $y$ with $y$. All other elements vanish. The energy of the model is

$$E=\sum_\tau\operatorname{tr}(hP^\tau)-\frac J4\left(M_L^2+M_R^2\right),\qquad M_X=\operatorname{tr}\left[\Pi_X\left(P^\alpha-P^\beta\right)\right],\tag{15}$$

where $\Pi_X$ projects on the orbitals of atom $X$. The term in $J$ lowers the energy of an atom with parallel spins. The assumed parameters are $\delta$ = 12 eV, $t_s$ = 4 eV, $t_z$ = 6 eV, $t_{sz}$ = 5 eV, $t_\pi$ = 3 eV and $J$ = 1 eV. Every number below is a result of this model and no datum of real nitrogen.

**The two states.** In the promolecule both s orbitals are doubly occupied, the three p orbitals of L hold α electrons, and those of R hold β electrons. Thus $M_L=3$ and $M_R=-3$. Differentiating (15) gives

$$F^{\alpha,\beta}=h\mp\frac J2\left(M_L\Pi_L+M_R\Pi_R\right),$$

with the upper sign for α. A closed shell has $M_L=M_R=0$ and hence $F^\tau=h$. Filling the five lowest eigenvectors of $h$ with both spins is therefore self-consistent, and I take this as the final state. The energy (15) is quadratic, so (14) applies, with $M_L=-M_R=3/2$ at the midpoint:

$$F^\alpha_{\rm TS}=h-\frac{3J}{4}\left(\Pi_L-\Pi_R\right).\tag{16}$$

Exchanging L and R turns the α problem into the β problem. Both spins therefore have the same angles and channel energies, and I work with α.

**The levels.** The $x$ block and the $y$ block of $h$ each have the levels $\mp t_\pi$. In the combinations $s_{g,u}=(s_L\pm s_R)/\sqrt2$ and $z_{g,u}=(z_L\pm z_R)/\sqrt2$, the σ block separates into

$$h_g=\begin{pmatrix}-\delta-t_s&-t_{sz}\\-t_{sz}&-t_z\end{pmatrix},\qquad h_u=\begin{pmatrix}-\delta+t_s&t_{sz}\\t_{sz}&t_z\end{pmatrix}.$$

The $g$ levels lie at -18.07 and -3.93 eV, and the $u$ levels at -9.60 and 7.60 eV. The five negative levels are filled. This leaves empty the two antibonding π orbitals and the upper $u$ orbital $e=\sin\chi\,s_u+\cos\chi\,z_u$, whose mixing angle and level are

$$\tan2\chi=\frac{2t_{sz}}{\delta+t_z-t_s},\qquad \varepsilon_e=\frac{t_z+t_s-\delta}{2}+\sqrt{\left(\frac{\delta+t_z-t_s}{2}\right)^2+t_{sz}^2}.$$

The assumed parameters give $\chi$ = 17.8°.

**The π channels.** In the $x$ block $a=x_L$, $b=(x_L+x_R)/\sqrt2$ and $w=x_R$. Hence $\theta_\pi=\pi/4$ and $\nu_\pi=1/\sqrt2$. Equations (13) and (16) give the energy $-t_\pi+3J/4$ per spin. The $y$ block is identical and is not coupled to the $x$ block, so every choice of basis in this degenerate set gives the same two energies.

**The σ channel.** Three of the four σ orbitals are filled in each state. The empty one is $z_R$ in the promolecule and $e$ in the molecule. Each projector is the unit matrix of the block minus the projector on its empty orbital, so $\Delta P_\sigma=z_Rz_R^{\mathsf T}-ee^{\mathsf T}$. Put

$$w=z_R,\qquad a=\frac{\sin\chi\,(s_L-s_R)+\cos\chi\,z_L}{\sqrt{1+\sin^2\chi}},\qquad \cos\theta_\sigma=\frac{\cos\chi}{\sqrt2},\qquad \nu_\sigma=\sin\theta_\sigma=\sqrt{\frac{1+\sin^2\chi}{2}}.$$

Then $e=\sin\theta_\sigma\,a-\cos\theta_\sigma\,w$, which is orthogonal to the orbital $b$ of (4). The pairs $(a,w)$ and $(b,e)$ are orthonormal bases of the same plane, so $aa^{\mathsf T}+ww^{\mathsf T}=bb^{\mathsf T}+ee^{\mathsf T}$, and $\Delta P_\sigma$ has the form (5). With (16), its energy per spin is $z_R^{\mathsf T}F_{\rm TS}z_R-e^{\mathsf T}F_{\rm TS}e=3J/4-\varepsilon_e$. The three channels reach the bound $r\le n-N=3$.

Adding the two spins gives

$$\Delta E_\sigma=-2\varepsilon_e+\frac{3J}{2},\qquad \Delta E_{\pi_x}=\Delta E_{\pi_y}=-2t_\pi+\frac{3J}{2}.\tag{17}$$

| Channel | $\theta_k$ (degrees) | $\nu_k$ per spin | Energy, both spins (eV) | Share (%) |
|---|---|---|---|---|
| σ | 47.7 | 0.739 | -13.70 | 60.4 |
| π, $x$ | 45.0 | 0.707 | -4.50 | 19.8 |
| π, $y$ | 45.0 | 0.707 | -4.50 | 19.8 |

The channels add up to $\Delta E_{\rm orb}$ = -22.70 eV. You can check this directly from (15). The promolecule has the energy $-4\delta-9J/2$. The molecule has twice the sum of its filled levels, which is $2(\operatorname{tr}h-\varepsilon_e-2t_\pi)$ with $\operatorname{tr}h=-2\delta$. The difference, $-2\varepsilon_e-4t_\pi+9J/2$, is the sum of the three energies in (17).

**Reading the numbers.** The σ eigenvalue is 1.05 times the π eigenvalue, while the σ energy is 3.05 times the energy of one π channel. An eigenvalue thus does not fix the energy of its channel: $\nu_\pi$ is independent of $t_\pi$, whereas the π energy is linear in it.

The channel energies are shares of the complete change, because $F_{\rm TS}$ depends on all channels together. Forming one π bond alone, in both spins, lowers $M_L=-M_R$ from 3 to 2 and changes (15) by $-2t_\pi+5J/2$ = -3.50 eV, against its share of -4.50 eV in the table.

Finally, this promolecule is not a closed shell, and the two spins must be diagonalised separately to obtain the pairs. The spin-summed σ block is

$$z_Lz_L^{\mathsf T}+z_Rz_R^{\mathsf T}-2ee^{\mathsf T}=z_gz_g^{\mathsf T}+z_uz_u^{\mathsf T}-2ee^{\mathsf T}.$$

Its $g$ part has the eigenvalues 1 and 0. Its $u$ part has trace $-1$ and determinant $-2\sin^2\chi$, and hence the eigenvalues $\tfrac12\left(-1\pm\sqrt{1+8\sin^2\chi}\right)$, which are 0.161 and -1.161. None of the three nonzero values has a partner of opposite sign in this block, whereas each spin taken by itself gives the σ pair ±0.739 required by (8).

With best regards